# Matching power-law and exponential dielectric lifetimes, then extrapolating to low field: verification in Python

```python
"""
Result under test: a power law of lifetime, t_P = t0 (E/E0)^(-n), and an
exponential law, t_E = t0 exp(-gamma (E - E0)), with equal value and slope at
E0, obey gamma = n/E0 and t_P/t_E = exp(n (x - 1 - ln x)), x = E/E0.
For n = 25, E0 = 5 MV/cm, E = 1 MV/cm the ratio is about 6e8.
Symbols: E field (MV/cm), t characteristic breakdown time (s), n exponent,
gamma field acceleration (cm/MV), beta Weibull shape, r lifetime ratio.
Material parameters are rough typical values for SiCOH between copper lines.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw

n = 25.0
E0 = 5.0
E_use = 1.0
t0 = 1000.0
spacing_nm = 20.0
year = constants.Julian_year
kB = constants.k / constants.e          # eV/K


def t_power(E, exponent=n):
    return t0 * (E / E0) ** (-exponent)


def slope(f, E, h=1e-4):
    return (f(E + h) - f(E - h)) / (2 * h)


def log_ratio_formula(x, exponent=n):
    return exponent * (x - 1 - np.log(x))


# Build the exponential law from the numerical value and slope of the power law
gamma_num = -slope(t_power, E0) / t_power(E0)
gamma = n / E0
assert abs(gamma_num / gamma - 1) < 1e-6


def t_exp(E):
    return t_power(E0) * np.exp(-gamma_num * (E - E0))


life_P, life_E = t_power(E_use), t_exp(E_use)
ratio = life_P / life_E
x_use = E_use / E0
assert abs(ratio / np.exp(log_ratio_formula(x_use)) - 1) < 1e-4
assert 5.5e8 < ratio < 6.5e8

# The gap is the accumulated difference of the local logarithmic slopes
def local_slope_gap(E):
    sP = -slope(lambda z: np.log(t_power(z)), E)
    sE = -slope(lambda z: np.log(t_exp(z)), E)
    return sP - sE


gap_integral = quad(local_slope_gap, E_use, E0, epsabs=1e-7)[0]
assert abs(gap_integral - log_ratio_formula(x_use)) < 1e-4
slope_P_use = -slope(lambda z: np.log(t_power(z)), E_use)

# The power law is above the exponential on both sides of the match
for E in (0.5, 2.0, 4.0, 4.9, 5.1, 6.0, 8.0):
    assert t_power(E) > t_exp(E)

# Expansion near the match, and its failure far away
delta = 0.02
near = np.log(t_power(E0 * (1 - delta)) / t_exp(E0 * (1 - delta)))
assert abs(near / (n * (delta**2 / 2 + delta**3 / 3)) - 1) < 2e-3
leading_only = np.exp(n * (1 - x_use) ** 2 / 2)
assert leading_only < 1e-4 * ratio

# Field below the match at which the laws differ by a chosen ratio
separation = {}
for r in (2.0, 10.0):
    E_r = brentq(lambda E: np.log(t_power(E) / t_exp(E)) - np.log(r), 1, 4.99)
    x_lambert = -lambertw(-np.exp(-1 - np.log(r) / n), 0).real
    assert abs(E_r / E0 - x_lambert) < 1e-5
    separation[r] = (E_r, t_exp(E_r), t_power(E_r))

# Other laws, ln t = const - a g(E), matched at E0 by numerical slope
def log_factor(g):
    a = (n / E0) / slope(g, E0)
    return a * (g(E0) - g(E_use))


log_root = log_factor(np.sqrt)
log_inverse = log_factor(lambda E: -1 / E)
assert abs(log_root - 2 * n * (1 - np.sqrt(x_use))) < 1e-5
assert abs(log_inverse - n * (1 / x_use - 1)) < 1e-5
assert np.log(life_E / t0) < log_root < np.log(life_P / t0) < log_inverse

# Weakest-link scaling from test structure to chip
def chip_factor(fraction, links, shape):
    return (-np.log1p(-fraction) / links) ** (1 / shape)


rng = np.random.default_rng(4)
minima = rng.weibull(1.4, size=(40000, 50)).min(axis=1)
assert abs(np.quantile(minima, 0.1) / chip_factor(0.1, 50, 1.4) - 1) < 0.05
beta, links, fraction = 1.5, 1000.0, 1e-4
scale = chip_factor(fraction, links, beta)
target = 10 * year
Emax_P = brentq(lambda E: np.log(scale * t_power(E) / target), 0.05, 5)
Emax_E = brentq(lambda E: np.log(scale * t_exp(E) / target), 0.0, 5)
needed = np.log(target / (scale * t0))
assert abs(Emax_P - E0 * np.exp(-needed / n)) < 1e-6
assert abs(Emax_E - (E0 - needed / gamma)) < 1e-4
assert scale * life_E < target < scale * life_P

# Neglected effect: fit over a finite stress window instead of a point match
window = np.linspace(4.5, 5.5, 5)
fit = np.polyfit(window, np.log(t_power(window)), 1)
misfit = np.max(np.abs(np.log(t_power(window)) - np.polyval(fit, window)))
ratio_fit = life_P / np.exp(np.polyval(fit, E_use))
assert misfit < 0.1 and 0.5 < ratio_fit / ratio < 2

# Neglected effect: Gaussian spacing variation cut at four standard deviations
sigma_nm = 0.6
z = np.linspace(-4, 4, 4001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
u = spacing_nm / (spacing_nm + sigma_nm * z)    # local field / nominal field


def log_life_rough(log_life, E):
    return -np.log(np.sum(weight * np.exp(-beta * log_life(E * u)))) / beta


def rough_exp(g, E):
    return log_life_rough(lambda F: -g * F, E)


def rough_power(E):
    return log_life_rough(lambda F: -n * np.log(F / E0), E)


assert abs(-slope(rough_power, E0) - n / E0) < 1e-5
gamma_rough = brentq(
    lambda g: -slope(lambda E: rough_exp(g, E), E0) - n / E0, 2, 6)
log_P_rough = rough_power(E_use) - rough_power(E0)
log_E_rough = rough_exp(gamma_rough, E_use) - rough_exp(gamma_rough, E0)
ratio_rough = np.exp(log_P_rough - log_E_rough)
assert abs(log_P_rough - np.log(life_P / t0)) < 1e-8
assert ratio_rough > ratio

# Neglected effect: use temperature below stress temperature
T_stress = constants.zero_Celsius + 150
T_use = constants.zero_Celsius + 105
Ea_stress = 0.5                                   # eV at E0, rough
dipole = gamma * kB * T_stress                    # eV per MV/cm
H = Ea_stress + dipole * E0                       # eV at zero field


def log_exp_T(E, T):
    return (np.log(t0) + (H - dipole * E) / (kB * T)
            - Ea_stress / (kB * T_stress))


assert abs(log_exp_T(E_use, T_stress) - np.log(life_E)) < 1e-4
b = 1 / (kB * T_stress)
Ea_use = slope(lambda y: log_exp_T(E_use, 1 / (kB * y)), b, 1e-3)
assert abs(Ea_use - (Ea_stress + dipole * (E0 - E_use))) < 1e-6
arrhenius = np.exp(Ea_stress / kB * (1 / T_use - 1 / T_stress))
ratio_T = life_P * arrhenius / np.exp(log_exp_T(E_use, T_use))
shrink = np.exp(gamma * (E0 - E_use) * (T_stress / T_use - 1))
assert abs(ratio / ratio_T / shrink - 1) < 1e-3

# Immediate breakdown and zero-field limit
E1s_P = brentq(lambda E: np.log(t_power(E)), 5, 12)
E1s_E = brentq(lambda E: np.log(t_exp(E)), 5, 12)
assert E0 < min(E1s_P, E1s_E)


def volts(E):
    return E * 1e6 * spacing_nm * 1e-7


print(f"exponent n: {n:.0f}")
print(f"match field: {E0:.1f} MV/cm; use field: {E_use:.1f} MV/cm")
print(f"spacing: {spacing_nm:.0f} nm")
print(f"voltage at match, use: {volts(E0):.1f}, {volts(E_use):.1f} V")
print(f"life at match field: {t0:.0f} s")
print(f"gamma: {gamma_num:.4f} cm/MV")
print(f"power-law factor to 1 MV/cm: {life_P / t0:.3e}")
print(f"exponential factor to 1 MV/cm: {life_E / t0:.3e}")
print(f"log of lifetime ratio: {np.log(ratio):.4f}")
print(f"LIFETIME RATIO power/exponential: {ratio:.3e}")
print(f"log ratio from slope integral: {gap_integral:.4f}")
print(f"power-law local slope at 1 MV/cm: {slope_P_use:.2f} cm/MV")
print(f"ratio from leading quadratic term only: {leading_only:.3e}")
print(f"power-law life at use: {life_P:.3e} s = {life_P/year:.2e} years")
print(f"exponential life at use: {life_E:.3e} s = {life_E/year:.2e} years")
for r, (E_r, tE, tP) in separation.items():
    print(f"laws differ by factor {r:.0f} at: {E_r:.3f} MV/cm")
    print(f"  lives there, exp and power: {tE:.2e}, {tP:.2e} s")
    print(f"  the same in days: {tE/86400:.3g}, {tP/86400:.3g} days")
print(f"sqrt(E) law factor to 1 MV/cm: {np.exp(log_root):.3e}")
print(f"1/E law factor to 1 MV/cm: {np.exp(log_inverse):.3e}")
print(f"Weibull shape: {beta}; length ratio: {links:.0f}")
print(f"allowed failed fraction: {fraction:.0e}")
print(f"chip scaling factor: {scale:.3e}")
print(f"chip life, power law: {scale*life_P/year:.2e} years")
print(f"chip life, exponential law: {scale*life_E/year:.3f} years")
print(f"10-year field, power: {Emax_P:.3f} MV/cm = {volts(Emax_P):.2f} V")
print(f"10-year field, exp: {Emax_E:.3f} MV/cm = {volts(Emax_E):.2f} V")
print(f"window fit 4.5-5.5 MV/cm, largest log misfit: {misfit:.4f}")
print(f"window fit, lifetime ratio: {ratio_fit:.3e}")
for m in (20, 30):
    print(f"ratio if n = {m}: {np.exp(log_ratio_formula(x_use, m)):.3e}")
print(f"spacing deviation: {sigma_nm} nm")
print(f"rematched gamma with variation: {gamma_rough:.3f} cm/MV")
print(f"ratio with spacing variation: {ratio_rough:.3e}")
print(f"stress, use temperature: {T_stress:.2f}, {T_use:.2f} K")
print(f"activation energy at 5, 1 MV/cm: {Ea_stress:.2f}, {Ea_use:.3f} eV")
print(f"common Arrhenius factor at 0.5 eV: {arrhenius:.2f}")
print(f"ratio if gamma goes as 1/T, n fixed: {ratio_T:.3e}")
print(f"  reduction of ratio: factor {ratio / ratio_T:.2f}")
print(f"field for 1 s life, power, exp: {E1s_P:.2f}, {E1s_E:.2f} MV/cm")
print(f"exponential life at zero field: {t_exp(0.0)/year:.2e} years")
print(f"  same for the chip: {scale*t_exp(0.0)/year:.1f} years")
print("no test failed")
```

It prints:

```
exponent n: 25
match field: 5.0 MV/cm; use field: 1.0 MV/cm
spacing: 20 nm
voltage at match, use: 10.0, 2.0 V
life at match field: 1000 s
gamma: 5.0000 cm/MV
power-law factor to 1 MV/cm: 2.980e+17
exponential factor to 1 MV/cm: 4.852e+08
log of lifetime ratio: 20.2359
LIFETIME RATIO power/exponential: 6.143e+08
log ratio from slope integral: 20.2359
power-law local slope at 1 MV/cm: 25.00 cm/MV
ratio from leading quadratic term only: 2.981e+03
power-law life at use: 2.980e+20 s = 9.44e+12 years
exponential life at use: 4.852e+11 s = 1.54e+04 years
laws differ by factor 2 at: 3.913 MV/cm
  lives there, exp and power: 2.29e+05, 4.58e+05 s
  the same in days: 2.65, 5.3 days
laws differ by factor 10 at: 3.149 MV/cm
  lives there, exp and power: 1.04e+07, 1.04e+08 s
  the same in days: 121, 1.21e+03 days
sqrt(E) law factor to 1 MV/cm: 1.008e+12
1/E law factor to 1 MV/cm: 2.688e+43
Weibull shape: 1.5; length ratio: 1000
allowed failed fraction: 1e-04
chip scaling factor: 2.155e-05
chip life, power law: 2.03e+08 years
chip life, exponential law: 0.331 years
10-year field, power: 1.960 MV/cm = 3.92 V
10-year field, exp: 0.318 MV/cm = 0.64 V
window fit 4.5-5.5 MV/cm, largest log misfit: 0.0641
window fit, lifetime ratio: 5.449e+08
ratio if n = 20: 1.073e+07
ratio if n = 30: 3.516e+10
spacing deviation: 0.6 nm
rematched gamma with variation: 4.821 cm/MV
ratio with spacing variation: 8.220e+08
stress, use temperature: 423.15, 378.15 K
activation energy at 5, 1 MV/cm: 0.50, 1.229 eV
common Arrhenius factor at 0.5 eV: 5.11
ratio if gamma goes as 1/T, n fixed: 5.685e+07
  reduction of ratio: factor 10.80
field for 1 s life, power, exp: 6.59, 6.38 MV/cm
exponential life at zero field: 2.28e+06 years
  same for the chip: 49.2 years
no test failed
```
